# Oxide trap depth from telegraph noise, with and without surface pinning: verification in Python

```python
# Result under test: a trap inside a gate oxide of thickness t, at depth x from
# the semiconductor surface with which it exchanges electrons,
# has |d ln(tau_c/tau_e)/dVg| = [r + (x/t)(1-r)]/(kT/q), r = d(psi_s)/dVg,
# so a pinned surface potential (r=0) gives x = t*(kT/q)*slope.
# tau_c, tau_e: mean times before capture and emission; psi_s: surface potential.
# Lengths in nm, energies in eV, potentials in V, charge in electrons.
# The semiconductor Fermi level is the zero of energy; band edge = -phi.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import airy, ai_zeros, expit

T = 300.0
KT = sc.k * T / sc.e
EPS0 = sc.epsilon_0 / sc.e * 1e-9            # electrons / (V nm)
KIN = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18  # hbar^2/2m_e in eV nm^2
T_OX, SLOPE, VG = 50.0, 1.55, 10.0
EPS_OX, EPS_S = 3.9, 10.0                    # rough SiO2 and Ga2O3 values
MASS, DONORS = 0.28, 1e-4                    # m_e and nm^-3
BARRIER, MASS_OX, RELAX = 3.0, 0.4, 1.0      # rough eV, m_e, eV


def bulk_density(phi, mass):
    """Three-dimensional Fermi-Dirac density and its derivative."""
    nc = 2 * (mass * KT / (4 * np.pi * KIN))**1.5
    u = np.linspace(0, 12, 481)
    weight = 4 / np.sqrt(np.pi) * u**2 * (u[1] - u[0])
    f = expit(np.asarray(phi)[:, None] / KT - u**2)
    return nc * (f @ weight), nc * ((f * (1 - f)) @ weight) / KT


def subbands(well, h, mass, leak):
    """Levels with psi(0)=leak*psi'(0) at the oxide, zero slope far away."""
    hop = KIN / mass / h**2
    diag = 2 * hop + well
    ghost = (leak / h - 0.5) / (leak / h + 0.5)
    diag[0] -= hop * ghost
    diag[-1] -= hop
    count = int(len(well) * h)
    levels, psi = eigh_tridiagonal(diag, -hop * np.ones(len(well) - 1),
                                   select='i', select_range=(0, count - 1))
    return levels, psi**2 / h


def solve_stack(vg, mass=MASS, donors=DONORS, h=0.2, length=60.0,
                leak=0.0, exchange=False, quantum=True):
    """Poisson (and Schroedinger) solution of gate, oxide and semiconductor."""
    n_ox, n_s = round(T_OX / h), round(length / h)
    size = n_ox + n_s
    eps = np.r_[np.full(n_ox, EPS_OX), np.full(n_s, EPS_S)]
    link = np.zeros(size + 1)
    link[0] = 2 * EPS_OX
    link[1:size] = 2 * eps[1:] * eps[:-1] / (eps[1:] + eps[:-1])
    link *= EPS0 / h**2
    phi_bulk = brentq(lambda p: bulk_density([p], mass)[0][0] - donors, -1, 1)
    gate = phi_bulk + vg

    def newton(phi, density):
        phi = phi.copy()
        for _ in range(200):
            n, dn = density(phi[n_ox:])
            diag = -(link[:-1] + link[1:])
            res = diag * phi
            res[1:] += link[1:size] * phi[:-1]
            res[:-1] += link[1:size] * phi[1:]
            res[0] += link[0] * gate
            res[n_ox:] -= n - donors
            diag[n_ox:] -= dn
            bands = np.zeros((3, size))
            bands[0, 1:] = link[1:size]
            bands[1] = diag
            bands[2, :-1] = link[1:size]
            step = solve_banded((1, 1), bands, -res)
            phi += step
            if np.max(np.abs(step)) < 1e-8:
                return phi, n
        raise RuntimeError("Poisson iteration did not converge")

    start = np.full(size, phi_bulk)
    start[:n_ox] += vg * (1 - (np.arange(n_ox) + 0.5) / n_ox)
    phi, n = newton(start, lambda p: bulk_density(p, mass))
    levels = np.array([np.nan])
    if quantum:
        dos = mass / (2 * np.pi * KIN)
        n_x = n.copy()
        for _ in range(150):
            old = phi[n_ox:].copy()
            well = -old
            if exchange:
                well = well - (3 * n_x / np.pi)**(1/3) / (4*np.pi*EPS0*EPS_S)
            levels, prob = subbands(well, h, mass, leak)

            def density(p):
                a = ((p - old)[:, None] - levels) / KT
                return (dos * KT * np.sum(prob * np.logaddexp(0, a), axis=1),
                        dos * np.sum(prob * expit(a), axis=1))
            phi, n = newton(phi, density)
            n_x = 0.5 * (n_x + n)
            if np.max(np.abs(phi[n_ox:] - old)) < 1e-7:
                break
        else:
            raise RuntimeError("Schroedinger-Poisson did not converge")
    surface = ((EPS_OX * phi[n_ox - 1] + EPS_S * phi[n_ox])
               / (EPS_OX + EPS_S))
    depth = T_OX - (np.arange(n_ox) + 0.5) * h
    return dict(phi_ox=phi[:n_ox], depth=depth, surface=surface, gate=gate,
                bulk=phi_bulk, levels=levels)


def surface_rate(vg=VG, **options):
    return (solve_stack(vg + 0.5, **options)['surface']
            - solve_stack(vg - 0.5, **options)['surface'])


def depth_from(slope, rate):
    return T_OX * (slope * KT - rate) / (1 - rate)


def log_dwell_ratio(trap, fermi, bottom, distance, field):
    """ln(tau_c/tau_e) from rates summed over reservoir states."""
    top = bottom + BARRIER
    e = np.linspace(bottom, top - 0.7, 6001)
    kappa = np.sqrt(MASS_OX * (top - field * distance / 2 - e) / KIN)
    common = np.sqrt(e - bottom) * np.exp(-2 * kappa * distance)
    f = expit((fermi - e) / KT)
    up = np.exp(-(RELAX + trap - e)**2 / (4 * RELAX * KT))
    down = np.exp(-(RELAX + e - trap)**2 / (4 * RELAX * KT))
    capture = np.trapezoid(common * f * up, e) if hasattr(np, 'trapezoid') \
        else np.trapz(common * f * up, e)
    empty = expit((e - fermi) / KT)
    emission = 0.5 * (np.trapezoid(common * empty * down, e)
                      if hasattr(np, 'trapezoid')
                      else np.trapz(common * empty * down, e))
    return np.log(emission / capture)


# Subband solver against Airy levels, for a hard and for a leaky wall.
kappa_ox = np.sqrt(MASS_OX * BARRIER / KIN)
leak_length = MASS_OX / (MASS * kappa_ox)
test_field, test_h = 0.08, 0.1
z = (np.arange(600) + 0.5) * test_h
airy_length = (KIN / MASS / test_field)**(1/3)
hard = subbands(test_field * z, test_h, MASS, 0.0)[0][0]
soft = subbands(test_field * z, test_h, MASS, leak_length)[0][0]
root = brentq(lambda s: airy(s)[0] - leak_length/airy_length * airy(s)[1],
              ai_zeros(1)[0][0], -1.1)
assert abs(hard / (-ai_zeros(1)[0][0]*test_field*airy_length) - 1) < 3e-3
assert abs(soft / (-root * test_field * airy_length) - 1) < 3e-3

# Classical stack against the first integral of Poisson's equation.
cl = solve_stack(VG, h=0.05, quantum=False)
field_s = EPS_OX * (cl['gate'] - cl['surface']) / (EPS_S * T_OX)
energy = quad(lambda p: bulk_density([p], MASS)[0][0] - DONORS,
              cl['bulk'], cl['surface'])[0]
# 1 percent covers the mesh error in the thin classical layer.
assert abs(EPS_S * EPS0 * field_s**2 / 2 / energy - 1) < 0.01

# Pinned estimate and corrected estimate.
x_pinned = T_OX * KT * SLOPE
low, mid, high = [solve_stack(v) for v in (VG - 0.5, VG, VG + 0.5)]
rate = high['surface'] - low['surface']
x_quantum = depth_from(SLOPE, rate)
assert 0 < x_quantum < x_pinned

# A trap at the corrected depth must reproduce the measured slope.
def trap_phi(s, depth):
    return np.interp(depth, s['depth'][::-1], s['phi_ox'][::-1])


logs = []
for s in (low, high):
    trap = trap_phi(mid, x_quantum) - trap_phi(s, x_quantum)
    field = (s['gate'] - s['surface']) / T_OX
    value = log_dwell_ratio(trap, 0.0, -s['surface'], x_quantum, field)
    assert abs(value - (trap / KT - np.log(2))) < 1e-6
    logs.append(value)
slope_channel = logs[1] - logs[0]
assert abs(slope_channel + SLOPE) < 2e-3

# Exchange with the gate: same size of slope, opposite sign.
d_gate = T_OX * KT * SLOPE / (1 - rate)
logs = []
for s in (low, high):
    fermi = -s['gate']
    trap = (-mid['gate'] + trap_phi(mid, T_OX - d_gate)
            - trap_phi(s, T_OX - d_gate))
    field = (s['gate'] - s['surface']) / T_OX
    # The oxide barrier falls away from the channel, rises from the gate.
    logs.append(log_dwell_ratio(trap, fermi, fermi - 1.0, d_gate, -field))
slope_gate = logs[1] - logs[0]
assert abs(slope_gate - SLOPE) < 2e-3

# Interface-trap density that really pins the surface to a 0.1 nm depth error.
error_goal = 0.1
c_ox = EPS_OX * EPS0 / T_OX
c_s = c_ox * (1 - rate) / rate
rate_goal = error_goal / (T_OX * (1 - SLOPE * KT) + error_goal)
d_it = c_ox * (1 - rate_goal) / rate_goal - c_s
psi0 = mid['surface']
psi = np.array([s['surface'] - psi0 for s in (low, mid, high)])
charge = np.array([c_ox * (s['gate'] - s['surface'])
                   for s in (low, mid, high)])
fit = np.polyfit(psi, charge, 2)
pinned_psi = [brentq(lambda p: c_ox * (s['gate'] - psi0 - p)
                     - np.polyval(fit, p) - d_it * p, -0.05, 0.05)
              for s in (low, high)]
r_pin = pinned_psi[1] - pinned_psi[0]
x_pin_true = depth_from(SLOPE, rate_goal)
apparent = T_OX * (r_pin + x_pin_true / T_OX * (1 - r_pin))
assert abs(apparent - x_pin_true - error_goal) < 0.005

# Scatter of the depth from finite numbers of dwells.
rng = np.random.default_rng(7)
dwells, trials = 400, 1000
volts = np.linspace(-1, 1, 5)
log_ratio = np.empty((trials, len(volts)))
for j, v in enumerate(volts):
    capture = rng.exponential(np.exp(-SLOPE * v), (trials, dwells)).mean(1)
    emission = rng.exponential(1.0, (trials, dwells)).mean(1)
    log_ratio[:, j] = np.log(capture / emission)
fitted = -(log_ratio @ volts) / np.sum(volts**2)
sigma = np.sqrt(2 / dwells / np.sum(volts**2))
assert abs(fitted.std() / sigma - 1) < 0.1
assert abs(fitted.mean() - SLOPE) < 5 * sigma / np.sqrt(trials)

# Size of some other effects, always for the same measured slope.
r_classical = surface_rate(h=0.05, quantum=False)
r_5, r_20 = surface_rate(5.0), surface_rate(20.0)
assert r_classical < rate and r_20 < rate < r_5
variants = {
    'wave penetration into oxide': surface_rate(leak=leak_length),
    'local exchange': surface_rate(exchange=True),
    'mass 10 % smaller': surface_rate(mass=0.9 * MASS),
    'donor density doubled': surface_rate(donors=2 * DONORS),
    'mesh 0.2 -> 0.1 nm': surface_rate(h=0.1),
    'box 60 -> 90 nm': surface_rate(length=90.0)}
shifts = {k: depth_from(SLOPE, r) - x_quantum for k, r in variants.items()}
assert abs(shifts['mesh 0.2 -> 0.1 nm']) < 0.03
assert abs(shifts['box 60 -> 90 nm']) < 0.03

print(f"temperature: {T:.0f} K; thermal voltage: {KT*1e3:.3f} mV")
print(f"oxide thickness: {T_OX:.0f} nm; slope size: {SLOPE:.2f} per V")
print(f"pinned trap depth: {x_pinned:.3f} nm")
print(f"slope times thermal voltage: {SLOPE*KT:.5f}")
print(f"gate bias above flat band: {VG:.1f} V")
print(f"relative permittivity oxide, Ga2O3: {EPS_OX}, {EPS_S}")
print(f"Ga2O3 mass: {MASS} m_e; donors: {DONORS*1e21:.1e} cm^-3")
print(f"oxide barrier: {BARRIER} eV; oxide mass: {MASS_OX} m_e")
print(f"lattice relaxation energy in rate test: {RELAX} eV")
e_ox = (mid['gate'] - mid['surface']) / T_OX
print(f"oxide field: {e_ox*10:.3f} MV/cm")
print(f"induced sheet density: {c_ox*e_ox*T_OX*1e14:.3e} cm^-2")
print(f"surface potential: {mid['surface']-mid['bulk']:.4f} V")
print(f"lowest subband above surface band edge: "
      f"{mid['levels'][0]+mid['surface']:.4f} eV")
print(f"Fermi level minus lowest subband: {-mid['levels'][0]:.4f} eV")
print(f"d(psi_s)/dVg, quantum channel: {rate:.5f}")
print(f"d(psi_s)/dVg, classical channel: {r_classical:.5f}")
print(f"corrected depth, quantum: {x_quantum:.3f} nm")
print(f"corrected depth, classical: {depth_from(SLOPE, r_classical):.3f} nm")
print(f"pinned minus corrected depth: {x_pinned-x_quantum:.3f} nm")
print(f"slope size of a trap at zero depth: {rate/KT:.3f} per V")
print(f"5 V: d(psi_s)/dVg {r_5:.5f}, depth {depth_from(SLOPE,r_5):.3f} nm")
print(f"20 V: d(psi_s)/dVg {r_20:.5f}, depth {depth_from(SLOPE,r_20):.3f} nm")
print(f"slope from rates, channel exchange: {slope_channel:.4f} per V")
print(f"slope from rates, gate exchange: {slope_gate:.4f} per V")
print(f"distance from gate in that case: {d_gate:.3f} nm")
print(f"oxide capacitance: {c_ox*sc.e*1e20:.4f} uF/cm^2")
print(f"channel capacitance: {c_s*sc.e*1e20:.3f} uF/cm^2")
print(f"allowed pinned-depth error: {error_goal:.1f} nm")
print(f"d(psi_s)/dVg allowed for it: {rate_goal:.5f}")
print(f"interface traps needed for it: {d_it*1e14:.2e} cm^-2 eV^-1")
print(f"pinned-depth error found with them: {apparent-x_pin_true:.4f} nm")
print(f"wall leak length: {leak_length:.3f} nm")
for name, shift in shifts.items():
    print(f"depth shift, {name}: {shift:+.4f} nm")
print(f"pinned-depth shift for 20 K heating: {x_pinned*20/T:+.3f} nm")
print(f"dwells per state and bias: {dwells}; biases: {len(volts)} over 2 V")
print(f"slope standard error, formula: {sigma:.4f} per V")
print(f"slope standard error, simulated: {fitted.std():.4f} per V")
print(f"pinned-depth standard error: {sigma*KT*T_OX:.3f} nm")
print(f"tunnel decay constant: {kappa_ox:.3f} nm^-1")
print(f"flat-barrier tunnel attenuation at pinned depth: {np.exp(-2*kappa_ox*x_pinned):.2e}")
print(f"flat-barrier tunnel attenuation at corrected depth: "
      f"{np.exp(-2*kappa_ox*x_quantum):.2e}")
print("all good")
```

Printed output:

```
temperature: 300 K; thermal voltage: 25.852 mV
oxide thickness: 50 nm; slope size: 1.55 per V
pinned trap depth: 2.004 nm
slope times thermal voltage: 0.04007
gate bias above flat band: 10.0 V
relative permittivity oxide, Ga2O3: 3.9, 10.0
Ga2O3 mass: 0.28 m_e; donors: 1.0e+17 cm^-3
oxide barrier: 3.0 eV; oxide mass: 0.4 m_e
lattice relaxation energy in rate test: 1.0 eV
oxide field: 1.940 MV/cm
induced sheet density: 4.181e+12 cm^-2
surface potential: 0.2994 V
lowest subband above surface band edge: 0.1870 eV
Fermi level minus lowest subband: 0.0192 eV
d(psi_s)/dVg, quantum channel: 0.01724
d(psi_s)/dVg, classical channel: 0.01140
corrected depth, quantum: 1.161 nm
corrected depth, classical: 1.450 nm
pinned minus corrected depth: 0.842 nm
slope size of a trap at zero depth: 0.667 per V
5 V: d(psi_s)/dVg 0.02331, depth 0.858 nm
20 V: d(psi_s)/dVg 0.01351, depth 1.346 nm
slope from rates, channel exchange: -1.5500 per V
slope from rates, gate exchange: 1.5500 per V
distance from gate in that case: 2.039 nm
oxide capacitance: 0.0691 uF/cm^2
channel capacitance: 3.936 uF/cm^2
allowed pinned-depth error: 0.1 nm
d(psi_s)/dVg allowed for it: 0.00208
interface traps needed for it: 1.82e+14 cm^-2 eV^-1
pinned-depth error found with them: 0.1000 nm
wall leak length: 0.255 nm
depth shift, wave penetration into oxide: +0.0912 nm
depth shift, local exchange: +0.0689 nm
depth shift, mass 10 % smaller: -0.0333 nm
depth shift, donor density doubled: +0.0039 nm
depth shift, mesh 0.2 -> 0.1 nm: -0.0007 nm
depth shift, box 60 -> 90 nm: +0.0000 nm
pinned-depth shift for 20 K heating: +0.134 nm
dwells per state and bias: 400; biases: 5 over 2 V
slope standard error, formula: 0.0447 per V
slope standard error, simulated: 0.0450 per V
pinned-depth standard error: 0.058 nm
tunnel decay constant: 5.612 nm^-1
flat-barrier tunnel attenuation at pinned depth: 1.71e-10
flat-barrier tunnel attenuation at corrected depth: 2.18e-06
all good
```
